# First-Order Hyperfine Splitting and Turning Points for Noncoincident g and A: verification in Python

```python
# Result under test: for H = muB*B*n.g.S + S.A.I with S = 1/2, the first-order
# hyperfine splitting is K = |A^T u|, u = g^T n / |g^T n|, and the turning
# points of the resonance field B_m(n) = (nu - m K)/(g_eff muB) leave those
# principal axes of g that are not also principal axes of A A^T.
# n: field direction; u: electron quantization direction; m: nuclear quantum
# number along A^T u; nu: microwave frequency. Energies in MHz, fields in mT.
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import null_space
from scipy.optimize import fsolve
from scipy.spatial.transform import Rotation

muB = physical_constants["Bohr magneton in Hz/T"][0] * 1e-9  # MHz/mT
nu = 9500.0
spin_I = 1.5
m_values = [1.5, 0.5, -0.5, -1.5]
g_values = np.array([2.00, 2.10, 2.30])
A_values = np.array([60.0, 90.0, 300.0])
tilt = np.radians(30.0)
g = np.diag(g_values)
R = Rotation.from_euler("y", tilt).as_matrix()
A = R @ np.diag(A_values) @ R.T
axes = np.eye(3)


def unit(v):
    return v / np.linalg.norm(v)


def angle_between(a, b):
    return np.arctan2(np.linalg.norm(np.cross(a, b)), abs(a @ b))


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)])


dim_I = int(2 * spin_I + 1)
S_ops = np.array([np.kron(s, np.eye(dim_I)) for s in spin_matrices(0.5)])
I_ops = np.array([np.kron(np.eye(2), i) for i in spin_matrices(spin_I)])
SI_ops = np.array([[s @ i for i in I_ops] for s in S_ops])


def hyperfine_matrix(A_mat):
    return np.tensordot(A_mat, SI_ops, axes=2)


def zeeman_matrix(n, g_mat):
    return muB * np.tensordot(n @ g_mat, S_ops, axes=1)


def g_and_K(n, g_mat, A_mat):
    vec = n @ g_mat
    g_eff = np.linalg.norm(vec, axis=-1)
    K = np.linalg.norm(vec @ A_mat, axis=-1) / g_eff
    return g_eff, K


def field_first(n, m, g_mat, A_mat):
    g_eff, K = g_and_K(n, g_mat, A_mat)
    return (nu - m * K) / (g_eff * muB)


def field_full(n, m, g_mat, A_mat):
    # Resonance field of the same line from full diagonalization.
    k = int(round(spin_I - m))
    zee, hyp = zeeman_matrix(n, g_mat), hyperfine_matrix(A_mat)
    g_eff = np.linalg.norm(n @ g_mat)
    B = field_first(n, m, g_mat, A_mat)
    for _ in range(8):
        e = np.linalg.eigvalsh(B * zee + hyp)
        B += (nu - (e[-1 - k] - e[k])) / (g_eff * muB)
    return B


def numeric_turning(field, start):
    # Newton search with finite differences in the tangent plane of start.
    basis = null_space(start[None, :])
    h, x = 1e-3, np.zeros(2)
    d = h * np.eye(2)

    def f(y):
        return field(unit(start + basis @ y))

    for _ in range(10):
        f0 = f(x)
        p = [f(x + d[i]) for i in range(2)]
        q = [f(x - d[i]) for i in range(2)]
        grad = np.array([(p[i] - q[i]) / (2 * h) for i in range(2)])
        mixed = (f(x + d[0] + d[1]) - f(x + d[0] - d[1])
                 - f(x - d[0] + d[1]) + f(x - d[0] - d[1])) / (4 * h * h)
        hess = np.diag([(p[i] + q[i] - 2 * f0) / h**2 for i in range(2)])
        hess[0, 1] = hess[1, 0] = mixed
        x = x - np.linalg.solve(hess, grad)
    return unit(start + basis @ x), hess


def turning_matrix(n, m, g_mat, A_mat):
    K = g_and_K(n, g_mat, A_mat)[1]
    G = g_mat @ g_mat.T
    M = g_mat @ A_mat @ A_mat.T @ g_mat.T
    return (nu - 2 * m * K) * G + (m / K) * M


def eigen_turning(start, m, g_mat, A_mat):
    n = start.copy()
    for _ in range(200):
        vecs = np.linalg.eigh(turning_matrix(n, m, g_mat, A_mat))[1]
        overlap = n @ vecs
        k = np.argmax(abs(overlap))
        n = vecs[:, k] * np.sign(overlap[k])
    return n


def small_shift(i, m, A_mat):
    # Estimated displacement components and field change from g axis i.
    W = A_mat @ A_mat.T
    K = np.sqrt(W[i, i])
    delta, change = np.zeros(3), 0.0
    for j in range(3):
        if j != i:
            M_ij = g_values[i] * g_values[j] * W[i, j]
            gap = g_values[i]**2 - g_values[j]**2
            delta[j] = m * M_ij / (K * nu * gap)
            change -= (m * M_ij / K)**2 / (
                2 * g_values[i]**3 * nu * gap * muB)
    return delta, change


# Energy levels: nonsymmetric matrices distinguish A^T u from A u and A^T n.
g_test = np.array([[1.2, 0.2, 0.1], [-0.1, 2.0, 0.3], [0.2, -0.2, 3.4]])
A_test = np.array([[80., 50., -30.], [-40., 150., 60.], [70., -20., 300.]])
n_test = unit(np.array([0.7, 0.4, 0.5]))
B_test = 400.0


def level_errors(scale):
    A_s = scale * A_test
    vec = n_test @ g_test
    u = unit(vec)
    full = np.linalg.eigvalsh(B_test * zeeman_matrix(n_test, g_test)
                              + hyperfine_matrix(A_s))
    out = []
    for K in (np.linalg.norm(A_s.T @ u), np.linalg.norm(A_s @ u),
              np.linalg.norm(A_s.T @ n_test)):
        levels = [s * np.linalg.norm(vec) * muB * B_test + s * m * K
                  for s in (-0.5, 0.5) for m in m_values]
        out.append(np.max(abs(np.sort(levels) - full)))
    return out


err_big, err_small = level_errors(0.04), level_errors(0.02)
assert 3.5 < err_big[0] / err_small[0] < 4.5
assert err_small[1] > 5 * err_small[0]
assert err_small[2] > 5 * err_small[0]


# Intensity outside the lines that conserve m must fall as A squared.
def forbidden_fraction(scale):
    H = (nu / (g_values[2] * muB)) * zeeman_matrix(axes[2], g)
    vecs = np.linalg.eigh(H + hyperfine_matrix(scale * A))[1]
    drive = np.tensordot(axes[1] @ g, S_ops, axes=1)
    P = abs(vecs[:, dim_I:].conj().T @ drive @ vecs[:, :dim_I])**2
    allowed = sum(P[dim_I - 1 - k, k] for k in range(dim_I))
    return 1 - allowed / P.sum()


assert 3.5 < forbidden_fraction(0.1) / forbidden_fraction(0.05) < 4.5

# The turning equation against direct searches, with no shared axis.
Q = Rotation.from_euler("zyz", [25, 40, 15], degrees=True).as_matrix()
A_general = 0.5 * Q @ np.diag(A_values) @ Q.T
for m in (1.5, -1.5):
    for e in axes:
        found = numeric_turning(
            lambda n: field_first(n, m, g, A_general), e)[0]
        predicted = eigen_turning(e, m, g, A_general)
        assert angle_between(found, predicted) < 1e-5
        assert angle_between(found, e) > np.radians(0.2)

# Coincident control and the shared y axis, both by full diagonalization.
for m in m_values:
    for e in axes:
        found = numeric_turning(
            lambda n: field_full(n, m, g, np.diag(A_values)), e)[0]
        assert angle_between(found, e) < 1e-5
    found = numeric_turning(lambda n: field_full(n, m, g, A), axes[1])[0]
    assert angle_between(found, axes[1]) < 1e-5

# Small-displacement formulas in their limit, and first order against full.
for i in (0, 2):
    j = 2 - i
    for m in m_values:
        A_s = 0.01 * A
        n_turn = eigen_turning(axes[i], m, g, A_s)
        delta, change = small_shift(i, m, A_s)
        assert abs(n_turn[j] / n_turn[i] / delta[j] - 1) < 0.01
        actual = (field_first(n_turn, m, g, A_s)
                  - field_first(axes[i], m, g, A_s))
        assert abs(actual / change - 1) < 0.01
        gaps = []
        for scale in (0.2, 0.1):
            A_s = scale * A
            first = eigen_turning(axes[i], m, g, A_s)
            full = numeric_turning(
                lambda n: field_full(n, m, g, A_s), axes[i])[0]
            gaps.append(angle_between(first, full))
        assert gaps[1] < 0.35 * gaps[0]
        assert gaps[1] < 0.15 * angle_between(first, axes[i])

# Count all first-order turning directions, n and -n taken as one.
rng = np.random.default_rng(4)
counts = []
for m in m_values:
    distinct = []

    def equations(x):
        n = x[:3]
        T = turning_matrix(n, m, g, A) / nu
        return np.append(T @ n - x[3] * n, n @ n - 1)

    for _ in range(60):
        n0 = unit(rng.normal(size=3))
        lam = n0 @ turning_matrix(n0, m, g, A) @ n0 / nu
        x, info, flag, _message = fsolve(
            equations, np.append(n0, lam), full_output=True)
        if flag == 1 and np.max(abs(info["fvec"])) < 1e-8:
            n = unit(x[:3])
            if all(angle_between(n, old) > 1e-4 for old in distinct):
                distinct.append(n)
    counts.append(len(distinct))
assert counts == [3, 3, 3, 3]

# Orientation grid: largest splitting, powder edge and edge height.
N = 1000000
index = np.arange(N)
cosine = (index + 0.5) / N
phi = index * np.pi * (3 - np.sqrt(5))
sine = np.sqrt(1 - cosine**2)
grid = np.column_stack([sine * np.cos(phi), sine * np.sin(phi), cosine])
K_grid = g_and_K(grid, g, A)[1]
n_Kmax = unit(np.linalg.solve(g.T, R[:, 2]))
assert angle_between(grid[np.argmax(K_grid)], n_Kmax) < 0.01
assert abs(K_grid.max() - A_values[2]) < 0.05
m_edge = 1.5
n_edge = eigen_turning(axes[2], m_edge, g, A)
hess_edge = numeric_turning(
    lambda n: field_first(n, m_edge, g, A), n_edge)[1]
B_edge = field_first(n_edge, m_edge, g, A)
B_grid = field_first(grid, m_edge, g, A)
assert B_edge - 1e-9 <= B_grid.min() < B_edge + 0.01
window = 0.2
height_grid = np.mean(B_grid < B_edge + window) / window
height_formula = 1 / np.sqrt(np.linalg.det(hess_edge))
assert abs(height_grid / height_formula - 1) < 0.05
below_axis = np.mean(B_grid < field_first(axes[2], m_edge, g, A))
assert below_axis > 0

print(f"Bohr magneton / h = {muB:.5f} MHz/mT")
print(f"frequency = {nu:.0f} MHz, I = {spin_I}")
print("principal g (x, y, z) =", g_values)
print("principal A (x, y, z) =", A_values, "MHz")
print(f"tilt of A frame about y = {np.degrees(tilt):.1f} deg")
W = A @ A.T
print(f"(A A^T)_xz = {W[0, 2]:.1f} MHz^2")
for i, name in enumerate("xyz"):
    print(f"K with field on {name} = {np.sqrt(W[i, i]):.2f} MHz")
print(f"largest K = {K_grid.max():.2f} MHz")
print("field angle of largest K, from z to x = "
      f"{np.degrees(np.arctan2(n_Kmax[0], n_Kmax[2])):.2f} deg")
print(f"forbidden intensity, field on z = {forbidden_fraction(1):.5f}")
print("level test, A scale 0.04 and 0.02, largest error = "
      f"{err_big[0]:.5f}, {err_small[0]:.5f} MHz")
print("same at 0.02 with |A u|, |A^T n| = "
      f"{err_small[1]:.4f}, {err_small[2]:.4f} MHz")
print("turning directions for m = 3/2, 1/2, -1/2, -3/2:", counts)
print("angles: near z towards x; near x towards z")
for i in (2, 0):
    j = 2 - i
    for m in m_values:
        first = eigen_turning(axes[i], m, g, A)
        direct = numeric_turning(
            lambda n: field_first(n, m, g, A), axes[i])[0]
        full = numeric_turning(
            lambda n: field_full(n, m, g, A), axes[i])[0]
        assert angle_between(first, direct) < 1e-5
        delta, change = small_shift(i, m, A)
        angles = [np.degrees(delta[j])] + [
            np.degrees(np.arctan(v[j] / v[i])) for v in (first, full)]
        if abs(m) == 1.5:
            assert abs(angles[2]) > 1 and angles[1] * angles[2] > 0
        label = f"{'xyz'[i]}, m={m:+.1f}"
        print(f"{label}: angle estimate {angles[0]:.2f}, "
              f"first order {angles[1]:.2f}, full {angles[2]:.2f} deg")
        print(f"  B first order: axis {field_first(axes[i], m, g, A):.3f}, "
              f"turning {field_first(first, m, g, A):.3f}, "
              f"estimated change {change:.3f} mT")
        print(f"  B full: axis {field_full(axes[i], m, g, A):.3f}, "
              f"turning {field_full(full, m, g, A):.3f} mT")
print(f"m=+1.5 orientations below z-axis field = {100*below_axis:.3f} %")
print(f"m=+1.5 edge height: grid {height_grid:.5f}, "
      f"formula {height_formula:.5f} per mT")
print("done: every assertion held")
```

Printed output:

```
Bohr magneton / h = 13.99624 MHz/mT
frequency = 9500 MHz, I = 1.5
principal g (x, y, z) = [2.  2.1 2.3]
principal A (x, y, z) = [ 60.  90. 300.] MHz
tilt of A frame about y = 30.0 deg
(A A^T)_xz = 37412.3 MHz^2
K with field on x = 158.75 MHz
K with field on y = 90.00 MHz
K with field on z = 261.53 MHz
largest K = 300.00 MHz
field angle of largest K, from z to x = 33.58 deg
forbidden intensity, field on z = 0.00003
level test, A scale 0.04 and 0.02, largest error = 0.00275, 0.00069 MHz
same at 0.02 with |A u|, |A^T n| = 0.1320, 1.1719 MHz
turning directions for m = 3/2, 1/2, -1/2, -3/2: [3, 3, 3, 3]
angles: near z towards x; near x towards z
z, m=+1.5: angle estimate 4.61, first order 4.29, full 4.13 deg
  B first order: axis 282.924, turning 282.707, estimated change -0.233 mT
  B full: axis 282.832, turning 282.632 mT
z, m=+0.5: angle estimate 1.54, first order 1.50, full 1.47 deg
  B first order: axis 291.048, turning 291.023, estimated change -0.026 mT
  B full: axis 291.003, turning 290.979 mT
z, m=-0.5: angle estimate -1.54, first order -1.58, full -1.61 deg
  B first order: axis 299.172, turning 299.146, estimated change -0.026 mT
  B full: axis 299.127, turning 299.100 mT
z, m=-1.5: angle estimate -4.61, first order -5.03, full -5.24 deg
  B first order: axis 307.297, turning 307.043, estimated change -0.233 mT
  B full: axis 307.206, turning 306.931 mT
x, m=+1.5: angle estimate -7.60, first order -7.94, full -7.94 deg
  B first order: axis 330.870, turning 331.886, estimated change 0.964 mT
  B full: axis 330.604, turning 331.600 mT
x, m=+0.5: angle estimate -2.53, first order -2.59, full -2.49 deg
  B first order: axis 336.541, turning 336.651, estimated change 0.107 mT
  B full: axis 336.447, turning 336.549 mT
x, m=-0.5: angle estimate 2.53, first order 2.47, full 2.54 deg
  B first order: axis 342.212, turning 342.316, estimated change 0.107 mT
  B full: axis 342.116, turning 342.227 mT
x, m=-1.5: angle estimate 7.60, first order 6.95, full 7.12 deg
  B first order: axis 347.883, turning 348.767, estimated change 0.964 mT
  B full: axis 347.620, turning 348.540 mT
m=+1.5 orientations below z-axis field = 0.330 %
m=+1.5 edge height: grid 0.01522, formula 0.01521 per mT
done: every assertion held
```
